# Joint Reversal Barrier of Two Ferromagnetically Coupled Uniaxial Macrospins: a numerical check

```python
"""Joint reversal barrier of two identical coupled uniaxial macrospins.

Result under test: for
    E = a (sin^2 th1 + sin^2 th2) - J cos(th1 - th2),   a = K V,  J > 0,
the lowest pass from (0,0) to (pi,pi) lies min(2a, a + J) above the start.
With a coaxial dipolar term -D (m1z m2z - m1x m2x/2 - m1y m2y/2) it becomes
    (1 + P/a) min(2a, a + J + D/4),   P = 3D/4 < a,  J >= D/2.
th1, th2: polar angles from the easy axis; K: effective anisotropy density;
V: volume of one layer; J: coupling energy; D: dipolar energy.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import label
from scipy.optimize import root
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j1, jnp_zeros


def barrier_formula(a, J, D=0.0):
    P = 0.75 * D
    return (1 + P / a) * min(2 * a, a + J + D / 4)


def planar_energy(t1, t2, J):
    """Energy in units of a."""
    return np.sin(t1)**2 + np.sin(t2)**2 - J * np.cos(t1 - t2)


def flood_level(energy, start, end):
    """Lowest level whose flooded region connects two grid nodes."""
    low, high = max(energy[start], energy[end]), energy.max()
    neighbours = np.ones((3,) * energy.ndim)
    for _ in range(18):
        middle = 0.5 * (low + high)
        regions, _count = label(energy <= middle, structure=neighbours)
        if regions[start] > 0 and regions[start] == regions[end]:
            high = middle
        else:
            low = middle
    return high


# Symbolic factorization, including the dipolar term
t1, t2 = sp.symbols("t1 t2", real=True)
sa, sJ, sD = sp.symbols("a J D", positive=True)
defined = (sa * (sp.sin(t1)**2 + sp.sin(t2)**2) - sJ * sp.cos(t1 - t2)
           - sD * (sp.cos(t1) * sp.cos(t2) - sp.sin(t1) * sp.sin(t2) / 2))
sJp, sP = sJ + sD / 4, 3 * sD / 4
factored = (sa + sJp * sP / sa - (sa * sp.cos(t1 + t2) + sJp)
            * (sa * sp.cos(t1 - t2) + sP) / sa)
difference = sp.expand((defined - factored).rewrite(sp.exp))
assert sp.simplify(difference) == 0

# Planar landscape: both senses of rotation are allowed for each spin
angles = np.linspace(-np.pi, np.pi, 401)
A1, A2 = np.meshgrid(angles, angles, indexing="ij")
print("Flooded barrier / KV, planar (J/KV: found, formula)")
for J in (0.2, 0.5, 0.9, 1.0, 1.5, 3.0):
    surface = planar_energy(A1, A2, J)
    found = min(flood_level(surface, (200, 200), corner)
                for corner in ((0, 0), (0, 400), (400, 0), (400, 400)))
    found -= surface[200, 200]
    assert abs(found - barrier_formula(1.0, J)) < 2e-3
    print(f"  {J:.1f}: {found:.4f}, {barrier_formula(1.0, J):.4f}")


def spatial_barrier(J, D=0.0):
    """Flooded barrier for 3D unit vectors, in units of a."""
    polar = np.linspace(0, np.pi, 121)
    azimuth = np.linspace(-np.pi, np.pi, 25)
    p1, p2, phi = np.meshgrid(polar, polar, azimuth, indexing="ij")
    xx = np.sin(p1) * np.sin(p2) * np.cos(phi)
    zz = np.cos(p1) * np.cos(p2)
    surface = (np.sin(p1)**2 + np.sin(p2)**2 - J * (xx + zz)
               - D * (zz - xx / 2))
    start, end = (0, 0, 12), (120, 120, 12)
    return flood_level(surface, start, end) - surface[start]


for J in (0.5, 1.5):
    found = spatial_barrier(J)
    assert abs(found - barrier_formula(1.0, J)) < 3e-3
    print(f"Flooded barrier / KV in 3D, J/KV={J}: {found:.4f}")


# Search for all stationary points; curvatures from finite differences
def gradient(x, J):
    twist = J * np.sin(x[0] - x[1])
    return [np.sin(2 * x[0]) + twist, np.sin(2 * x[1]) - twist]


def curvatures(x, J, h=1e-4):
    def e(u, v):
        return planar_energy(x[0] + u, x[1] + v, J)
    h11 = (e(h, 0) - 2 * e(0, 0) + e(-h, 0)) / h**2
    h22 = (e(0, h) - 2 * e(0, 0) + e(0, -h)) / h**2
    h12 = (e(h, h) - e(h, -h) - e(-h, h) + e(-h, -h)) / (4 * h**2)
    return np.linalg.eigvalsh([[h11, h12], [h12, h22]])


rng = np.random.default_rng(4)
for J, expected in ((0.5, [1.0]), (1.5, [0.5, 1.5])):
    saddle_energies = set()
    for guess in rng.uniform(-np.pi, np.pi, (300, 2)):
        solution = root(gradient, guess, args=(J,), tol=1e-12)
        if np.max(np.abs(gradient(solution.x, J))) > 1e-9:
            continue
        curv = curvatures(solution.x, J)
        if curv[0] < -1e-3 and curv[1] > 1e-3:
            value = float(planar_energy(*solution.x, J))
            saddle_energies.add(round(value, 6))
            if J < 1:
                size = 2 * np.sqrt(1 - J**2)
                assert np.allclose(curv, [-size, size], atol=1e-5)
    assert np.allclose(sorted(saddle_energies), expected, atol=1e-5)
    print(f"Saddle energies / KV, J/KV={J}:", sorted(saddle_energies))
assert np.allclose(curvatures([np.pi / 2] * 2, 0.5), [-2, -1], atol=1e-5)
assert np.allclose(curvatures([np.pi / 2] * 2, 1.5), [-2, 1], atol=1e-5)
assert np.allclose(curvatures([0, np.pi], 0.5), [1, 2], atol=1e-5)
assert np.allclose(curvatures([0, np.pi], 1.5), [-1, 2], atol=1e-5)


# Overdamped thermal motion: first passage from (0,0) to near (pi,pi)
def passage_time(J, beta, n=80):
    step = 2 * np.pi / n
    grid = step * np.arange(n)
    g1, g2 = np.meshgrid(grid, grid, indexing="ij")
    energy = planar_energy(g1, g2, J)
    index = np.arange(n * n).reshape(n, n)
    rows, cols, rates = [], [], []
    for axis in (0, 1):
        for shift in (-1, 1):
            rise = np.roll(energy, shift, axis) - energy
            rate = np.exp(-beta * rise / 2) / (beta * step**2)
            rows += [index.ravel(), index.ravel()]
            cols += [np.roll(index, shift, axis).ravel(), index.ravel()]
            rates += [rate.ravel(), -rate.ravel()]
    generator = coo_matrix((np.concatenate(rates),
                            (np.concatenate(rows), np.concatenate(cols))),
                           shape=(n * n, n * n)).tocsr()
    reached = ((np.cos(g1) < -0.8) & (np.cos(g2) < -0.8)).ravel()
    keep = np.flatnonzero(~reached)
    times = spsolve(generator[keep][:, keep].tocsc(), -np.ones(len(keep)))
    return times[0]


for J in (0.5, 1.5):
    slope = np.log(passage_time(J, 12.0) / passage_time(J, 9.0)) / 3.0
    # finite temperature leaves anharmonic corrections to the slope
    assert abs(slope - barrier_formula(1.0, J)) < 0.1
    print(f"Arrhenius slope / KV, J/KV={J}: {slope:.3f}")

# Four-state kinetics: mean time of joint reversal
k, q = np.exp(-6 * 1.5), np.exp(-6 * 0.5)
chain = np.array([[-2 * k, k, k], [q, -2 * q, 0], [q, 0, -2 * q]])
chain_time = np.linalg.solve(chain, -np.ones(3))[0]
assert np.isclose(chain_time, 1 / k + 1 / q, rtol=1e-9)

# Worked example: rough values for two CoFeB layers with a W spacer
eV, kB, mu0 = const.e, const.k, const.mu_0
diameter, thickness, gap = 20e-9, 1.5e-9, 0.5e-9
K, Ms, stiffness = 2.5e5, 0.8e6, 1.5e-11
attempt, T_room, T_hot, K_loss = 1e9, 300.0, 358.0, 0.15
radius = diameter / 2
area = np.pi * radius**2
a = K * area * thickness / eV
kT = kB * T_room / eV
kT_hot = kB * T_hot / eV
print(f"Diameter, thickness, spacer: {diameter*1e9:.0f}, "
      f"{thickness*1e9:.1f}, {gap*1e9:.1f} nm")
print(f"K = {K/1e6:.2f} MJ/m3, Ms = {Ms/1e6:.1f} MA/m")
print(f"Exchange stiffness = {stiffness*1e12:.0f} pJ/m")
print(f"Attempt rate (rough) = {attempt:.0e} 1/s")
print(f"Layer volume = {area*thickness*1e27:.1f} nm3")
print(f"KV = {a:.4f} eV; kT at {T_room:.0f} K = {kT:.5f} eV")
print(f"KV/kT = {a/kT:.2f}; one layer: {np.exp(a/kT)/attempt:.3g} s")
print(f"Coupling at J = KV: {K*thickness*1e3:.3f} mJ/m2")

# Dipolar energy: Bessel integral against direct side-charge quadrature
integral, _ = quad(lambda x: (j1(x) / x)**2 * np.exp(-x * gap / radius)
                   * (1 - np.exp(-x * thickness / radius))**2,
                   1e-9, 400, limit=1000)
D = mu0 * Ms**2 * np.pi * radius**3 * integral / eV
nodes, weights = np.polynomial.legendre.leggauss(24)
psi = 2 * np.pi * np.arange(4000) / 4000
side_sum = 0.0
for sign in (-1, 1):
    for node, weight in zip(nodes, weights):
        u = thickness * (node + 1) / 2
        h = thickness + gap + sign * u
        distance = np.sqrt(2 * radius**2 * (1 - np.cos(psi)) + h**2)
        ring = 2 * np.pi * np.mean(np.cos(psi) / distance)
        side_sum += weight * thickness / 2 * (thickness - u) * ring
in_plane = mu0 * Ms**2 / (4 * np.pi) * np.pi * radius**2 * side_sum / eV
assert np.isclose(in_plane, D / 2, rtol=1e-4)
assert 0.75 * D < a
print(f"Dipolar D = {D:.4f} eV; in-plane energy = {in_plane:.4f} eV")
print(f"Dipolar factor 1 + 3D/(4KV) = {1+0.75*D/a:.4f}")

for name, coupling in (("Weak", 0.2e-3), ("Strong", 0.5e-3)):
    J = coupling * area / eV
    plain, dipolar = barrier_formula(a, J), barrier_formula(a, J, D)
    assert J > D / 2
    assert abs(spatial_barrier(J / a, D / a) - dipolar / a) < 4e-3
    life = np.exp(plain / kT) / attempt / const.year
    hot = barrier_formula(a * (1 - K_loss), J)
    hot_life = np.exp(hot / kT_hot) / attempt / const.day
    print(f"{name}: {coupling*1e3:.1f} mJ/m2, J = {J:.4f} eV, "
          f"J/KV = {J/a:.3f}")
    print(f"  barrier = {plain:.4f} eV = {plain/kT:.2f} kT")
    print(f"  retention = {life:.3g} years")
    print(f"  with dipolar term: {dipolar:.4f} eV = {dipolar/kT:.2f} kT")
    print(f"  dipolar shift = {dipolar-plain:.4f} eV")
    print(f"  {T_hot:.0f} K, K down {K_loss*100:.0f}%: {hot:.4f} eV"
          f" = {hot/kT_hot:.2f} kT")
    print(f"  hot retention = {hot_life:.3g} days")
    if J < a:
        turn = np.linspace(0, np.pi, 20001)
        frozen = a * np.max(planar_energy(turn, 0.0, J / a)) + J
        assert np.isclose(frozen, (a + J / 2)**2 / a, rtol=1e-6)
        s_star = np.arccos(-J / a)
        saddle = np.degrees([s_star / 2 + np.pi / 4,
                             s_star / 2 - np.pi / 4])
        dwell = np.exp((a - J) / kT) / (2 * attempt)
        print(f"  saddle angles = {saddle[0]:.2f}, {saddle[1]:.2f} deg")
        print(f"  frozen-neighbour barrier = {frozen:.4f} eV, "
              f"excess = {frozen-plain:.4f} eV")
        print(f"  return barrier KV-J (no dipolar term) = {a-J:.4f} eV, "
              f"dwell = {dwell*1e3:.3g} ms")

# Other omissions: non-uniform modes, attempt rate, tunnelling
wave_number = jnp_zeros(1, 1)[0] / radius
exchange_curvature = 2 * stiffness * wave_number**2 / K
assert exchange_curvature > 2
diameter_limit = 2 * jnp_zeros(1, 1)[0] * np.sqrt(stiffness / K)
gamma = const.physical_constants["electron gyromag. ratio"][0]
T_tunnel = const.hbar * gamma * 2 * K / Ms / (2 * np.pi * kB)
print(f"Non-uniform mode: exchange curvature = "
      f"{exchange_curvature:.2f} KV (needs > 2 for J > KV without dipolar fields)")
print(f"Uniform-saddle diameter limit (J > KV, no dipolar fields) = {diameter_limit*1e9:.1f} nm")
print(f"Tenfold attempt-rate error = {np.log(10)*kT:.4f} eV")
print(f"Tunnelling temperature scale = {T_tunnel:.3f} K")
print("no test failed")
```

Output:

```
Flooded barrier / KV, planar (J/KV: found, formula)
  0.2: 1.2000, 1.2000
  0.5: 1.5000, 1.5000
  0.9: 1.9000, 1.9000
  1.0: 1.9999, 2.0000
  1.5: 2.0000, 2.0000
  3.0: 2.0000, 2.0000
Flooded barrier / KV in 3D, J/KV=0.5: 1.5000
Flooded barrier / KV in 3D, J/KV=1.5: 1.9998
Saddle energies / KV, J/KV=0.5: [1.0]
Saddle energies / KV, J/KV=1.5: [0.5, 1.5]
Arrhenius slope / KV, J/KV=0.5: 1.502
Arrhenius slope / KV, J/KV=1.5: 1.993
Diameter, thickness, spacer: 20, 1.5, 0.5 nm
K = 0.25 MJ/m3, Ms = 0.8 MA/m
Exchange stiffness = 15 pJ/m
Attempt rate (rough) = 1e+09 1/s
Layer volume = 471.2 nm3
KV = 0.7353 eV; kT at 300 K = 0.02585 eV
KV/kT = 28.44; one layer: 2.25e+03 s
Coupling at J = KV: 0.375 mJ/m2
Dipolar D = 0.1998 eV; in-plane energy = 0.0999 eV
Dipolar factor 1 + 3D/(4KV) = 1.2038
Weak: 0.2 mJ/m2, J = 0.3922 eV, J/KV = 0.533
  barrier = 1.1275 eV = 43.61 kT
  retention = 277 years
  with dipolar term: 1.4174 eV = 54.83 kT
  dipolar shift = 0.2899 eV
  358 K, K down 15%: 1.0172 eV = 32.97 kT
  hot retention = 2.42 days
  saddle angles = 106.12, 16.12 deg
  frozen-neighbour barrier = 1.1798 eV, excess = 0.0523 eV
  return barrier KV-J (no dipolar term) = 0.3431 eV, dwell = 0.291 ms
Strong: 0.5 mJ/m2, J = 0.9804 eV, J/KV = 1.333
  barrier = 1.4706 eV = 56.89 kT
  retention = 1.61e+08 years
  with dipolar term: 1.7703 eV = 68.48 kT
  dipolar shift = 0.2997 eV
  358 K, K down 15%: 1.2500 eV = 40.52 kT
  hot retention = 4.58e+03 days
Non-uniform mode: exchange curvature = 4.07 KV (needs > 2 for J > KV without dipolar fields)
Uniform-saddle diameter limit (J > KV, no dipolar fields) = 28.5 nm
Tenfold attempt-rate error = 0.0595 eV
Tunnelling temperature scale = 0.134 K
no test failed
```
